# Thermal Magnons in Two Dimensions: Logarithmic Divergence and Anisotropy Gap: test program

```python
"""Thermal magnons in a two-dimensional ferromagnet, with and without a gap.

Model: H = -J sum_bonds S_i.S_j - K sum_i (S_i^z)^2 on a square lattice,
each bond counted once, spin length S, lattice spacing a.
Result under test: the number n of reversed spin units per site is
  isotropic (K = 0): n grows as kT/(2 pi J S) * ln(L/a) with sample size L;
  easy axis (K > 0): n = -kT/(4 pi J S) * ln(1 - exp(-gap/kT)) at low T,
with gap = K (2S - 1). Magnetization per site is S - n.
Energies are in meV, lengths in nm, temperatures in K.
"""
from itertools import combinations_with_replacement
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spence

MEV = const.e * 1e-3
KB = const.k / MEV
MU_B = const.physical_constants["Bohr magneton"][0]

S, J, K, a, T = 1.5, 2.0, 0.25, 0.5, 20.0
g_factor = 2.0
JS = J * S
gap = K * (2 * S - 1)
kT = KB * T
D = JS * a**2


def flip_sector(side, spin, exchange, anisotropy, flips):
    """Exact excitation energies with a given number of reversed spin units,
    built from the matrix elements of the spin operators."""
    sites = side * side
    bonds = []
    for x in range(side):
        for y in range(side):
            here = x * side + y
            bonds.append((here, ((x + 1) % side) * side + y))
            bonds.append((here, x * side + (y + 1) % side))
    left, right = np.array(bonds).T
    states = list(combinations_with_replacement(range(sites), flips))
    index = {state: number for number, state in enumerate(states)}
    H = np.zeros((len(states), len(states)))
    directed = bonds + [(j, i) for i, j in bonds]
    for col, state in enumerate(states):
        m = np.bincount(state, minlength=sites)
        sz = spin - m
        H[col, col] = (-exchange * (sz[left] @ sz[right] - len(bonds) * spin**2)
                       - anisotropy * (sz @ sz - sites * spin**2))
        for i, j in directed:
            if m[i] > 0:
                raise_i = np.sqrt(m[i] * (2 * spin - m[i] + 1))
                lower_j = np.sqrt((m[j] + 1) * (2 * spin - m[j]))
                moved = list(state)
                moved.remove(i)
                moved.append(j)
                row = index[tuple(sorted(moved))]
                H[row, col] -= 0.5 * exchange * raise_i * lower_j
    return np.linalg.eigvalsh(H)


def band_shape(side, dim=2):
    """Sum over axes of 2(1 - cos k a) on a periodic lattice, k = 0 first."""
    one_axis = 4 * np.sin(np.pi * np.arange(side) / side)**2
    total = one_axis
    for _ in range(dim - 1):
        total = np.add.outer(total, one_axis)
    return total.ravel()


def lattice_n(side, gap_energy, thermal, dim=2):
    """Bose occupation per site; the uniform mode is left out if gapless."""
    energy = gap_energy + JS * band_shape(side, dim)
    sites = energy.size
    if gap_energy == 0:
        energy = energy[1:]
    return np.sum(1 / np.expm1(energy / thermal)) / sites


def continuum_n(lowest_energy, thermal):
    return -thermal / (4 * np.pi * JS) * np.log(-np.expm1(-lowest_energy / thermal))


def corrected_n(gap_energy, thermal):
    dilog = spence(-np.expm1(-gap_energy / thermal))
    extra = thermal**2 / (32 * np.pi * JS**2) * dilog
    return continuum_n(gap_energy, thermal) + extra


# One-magnon spectrum: exact spin algebra against the dispersion formula.
for spin in (0.5, 1.0, 1.5):
    for anis in (0.25, -0.25):
        exact = flip_sector(5, spin, J, anis, 1)
        formula = np.sort(anis * (2 * spin - 1) + J * spin * band_shape(5))
        assert np.allclose(exact, formula, atol=1e-9)

# Continuum integrals: quadrature over wave vector against the logarithms.
k_top = np.sqrt(60 * kT / D)
for k_low, gap_test in ((0.01, 0.0), (0.1, 0.0), (0.0, gap), (0.0, 0.05)):
    integral = quad(lambda k: k / np.expm1((gap_test + D * k * k) / kT),
                    k_low, k_top, limit=400, epsabs=1e-12, epsrel=1e-10)[0]
    numeric = a**2 / (2 * np.pi) * integral
    assert abs(numeric / continuum_n(gap_test + D * k_low**2, kT) - 1) < 1e-7

# Isotropic sample: each doubling of the size adds the same amount.
sizes = [250, 500, 1000, 2000]
n_iso = [lattice_n(side, 0.0, kT) for side in sizes]
doubling = kT / (2 * np.pi * JS) * np.log(2)
# Left-over size effects fall as 1/L^2, below 2e-4 of the step here.
assert abs((n_iso[2] - n_iso[1]) / doubling - 1) < 2e-4
assert abs((n_iso[3] - n_iso[2]) / doubling - 1) < 2e-4

# The soft modes carry the growth: share of modes below kT and of n.
iso_energy = JS * band_shape(2000)[1:]
iso_occ = 1 / np.expm1(iso_energy / kT)
soft = iso_energy < kT
soft_modes = np.mean(soft)
soft_share = iso_occ[soft].sum() / iso_occ.sum()
assert soft_share > 0.9 and soft_modes < 0.1

# Three dimensions: the steps shrink by half, so the sum converges.
n_3d = [lattice_n(side, 0.0, kT, dim=3) for side in (20, 40, 80)]
step_ratio_3d = (n_3d[2] - n_3d[1]) / (n_3d[1] - n_3d[0])
assert abs(step_ratio_3d - 0.5) < 0.03

# Closing the gap: equal steps per decade.
gaps = [0.5, 0.05, 0.005, 0.0005]
n_gaps = [lattice_n(2000, value, kT) for value in gaps]
decade = kT / (4 * np.pi * JS) * np.log(10)
# Corrections are of order gap/kT, about 1e-3 for the last decade.
assert abs((n_gaps[3] - n_gaps[2]) / decade - 1) < 3e-3

# Lattice correction: the remaining error in n/kT must fall as T squared.
n_lattice = lattice_n(400, gap, kT)
assert abs(corrected_n(gap, kT) / n_lattice - 1) < 0.02
errors = []
for factor in (0.25, 0.125):
    full = lattice_n(400, gap * factor, kT * factor)
    errors.append((full - corrected_n(gap * factor, kT * factor)) / factor)
error_ratio = errors[0] / errors[1]
assert abs(error_ratio - 4) < 0.5


def interaction_ratio(spin):
    """Two-magnon partition sum: exact interaction part over first order.
    JS, gap and temperature are held at the values of the example."""
    side = 6
    exchange, anis = JS / spin, gap / (2 * spin - 1)
    shape = band_shape(side)
    single = gap + JS * shape
    weight = np.exp(-single / kT)
    free = 0.5 * (weight.sum()**2 + np.sum(weight**2))
    exact = np.sum(np.exp(-flip_sector(side, spin, exchange, anis, 2) / kT))
    n_w = weight.mean()
    e_w = np.mean(weight * shape) / 4
    energy = -side**2 * (2 * exchange * e_w**2 + 2 * anis * n_w**2)
    return (exact - free) / (-energy / kT)


ratio_large_spin = interaction_ratio(200.0)
ratio_example = interaction_ratio(S)
# Higher orders are of relative size 1/S, about 0.005 at S = 200.
assert abs(ratio_large_spin - 1) < 0.02

hf_shape = band_shape(64)


def self_consistent(temperature):
    """Occupation, gap and JS with first-order magnon interactions."""
    n, e = 0.0, 0.0
    for _ in range(2000):
        gap_now = K * (2 * S - 1 - 4 * n)
        js_now = J * (S - e)
        if gap_now <= 0 or js_now <= 0:
            return None
        occ = 1 / np.expm1((gap_now + js_now * hf_shape) / (KB * temperature))
        n_new, e = occ.mean(), np.mean(occ * hf_shape) / 4
        if abs(n_new - n) < 1e-10:
            return n_new, gap_now, js_now
        n = n_new
    return None


interacting = self_consistent(T)
assert interacting is not None and self_consistent(300.0) is None
low, high = T, 300.0
for _ in range(14):
    middle = 0.5 * (low + high)
    if self_consistent(middle) is None:
        high = middle
    else:
        low = middle
T_limit = 0.5 * (low + high)

# Dipolar energy: perpendicular minus in-plane uniform state, per spin.
radius = 300
axis = np.arange(-radius, radius + 1)
X, Y = np.meshgrid(axis, axis)
r2 = (X**2 + Y**2).astype(float)
keep = (r2 > 0) & (r2 <= radius**2)
dip_sum = np.sum(3 * X[keep]**2 / r2[keep]**2.5) + 3 * np.pi / radius
pair = const.mu_0 * (g_factor * MU_B * S)**2 / (4 * np.pi * (a * 1e-9)**3) / MEV
dip_gap = 2 / S * 0.5 * pair * dip_sum
n_dipolar = lattice_n(400, gap - dip_gap, kT)

unphysical = (n_lattice / (1 + n_lattice))**(2 * S + 1)
T_linear = brentq(lambda t: lattice_n(256, gap, KB * t) - S, 20, 1000)
size_um = sizes[-1] * a * 1e-3
size_lost = size_um * np.exp((S - n_iso[-1]) * 2 * np.pi * JS / kT)
field = gap * MEV / (g_factor * MU_B)

print(f"spin S = {S}, exchange J = {J} meV, anisotropy K = {K} meV")
print(f"lattice spacing a = {a} nm, temperature T = {T} K, g = {g_factor}")
print(f"thermal energy kT = {kT:.4f} meV")
print(f"JS = {JS:.3f} meV, band width 8JS = {8*JS:.1f} meV")
print(f"stiffness D = {D:.3f} meV nm^2")
print(f"gap = {gap:.3f} meV, gap/kT = {gap/kT:.4f}")
print(f"field giving the same gap = {field:.2f} T")
print(f"length sqrt(D/gap) = {np.sqrt(D/gap):.3f} nm")
print(f"prefactor kT/(4 pi JS) = {kT/(4*np.pi*JS):.5f}")
print("Isotropic periodic sample, n per site:")
for side, value in zip(sizes, n_iso):
    print(f"  L = {side*a:.0f} nm: n = {value:.5f}")
print(f"  step per doubling, formula = {doubling:.5f}")
print(f"  step per doubling, last sum = {n_iso[3]-n_iso[2]:.5f}")
print(f"  loss n/S at L = {size_um:.1f} um: {100*n_iso[-1]/S:.1f} %")
print(f"  modes below kT: {100*soft_modes:.2f} % of all modes")
print(f"  their share of n: {100*soft_share:.1f} %")
print(f"  size where linear n = S: {size_lost*1e-3:.2g} mm")
print(f"3D, ratio of successive doubling steps = {step_ratio_3d:.3f}")
print("Gapped lattice, n per site:")
for value, occupation in zip(gaps, n_gaps):
    print(f"  gap = {value:.4f} meV: n = {occupation:.5f}")
print(f"  step per decade, formula = {decade:.5f}")
print(f"  step per decade, last sum = {n_gaps[3]-n_gaps[2]:.5f}")
print("Example with full gap:")
print(f"  n, small-gap logarithm = {kT/(4*np.pi*JS)*np.log(kT/gap):.5f}")
print(f"  n, continuum formula = {continuum_n(gap, kT):.5f}")
print(f"  n, with lattice correction = {corrected_n(gap, kT):.5f}")
print(f"  n, full lattice sum = {n_lattice:.5f}")
print(f"  magnetization per site S - n = {S-n_lattice:.4f}")
print(f"  loss n/S = {100*n_lattice/S:.2f} %")
print(f"  error ratio when T and gap are halved = {error_ratio:.2f}")
print("Neglected effects:")
print(f"  exact/first-order interaction, S = 200: {ratio_large_spin:.4f}")
print(f"  exact/first-order interaction, S = 1.5: {ratio_example:.3f}")
print(f"  n with interactions = {interacting[0]:.5f}")
print(f"  gap with interactions = {interacting[1]:.4f} meV")
print(f"  JS with interactions = {interacting[2]:.4f} meV")
print(f"  self-consistent solution ends at {T_limit:.1f} K")
print(f"  linear theory reaches n = S at {T_linear:.0f} K")
print(f"  linear n at 300 K = {lattice_n(256, gap, KB*300):.2f}")
print(f"  dipolar reduction of gap = {dip_gap:.4f} meV")
print(f"  n with dipolar-reduced gap = {n_dipolar:.5f}")
print(f"  chance of more than 2S bosons on a site = {unphysical:.1e}")
print("all assertions hold")
```

Running it gives:

```
spin S = 1.5, exchange J = 2.0 meV, anisotropy K = 0.25 meV
lattice spacing a = 0.5 nm, temperature T = 20.0 K, g = 2.0
thermal energy kT = 1.7235 meV
JS = 3.000 meV, band width 8JS = 24.0 meV
stiffness D = 0.750 meV nm^2
gap = 0.500 meV, gap/kT = 0.2901
field giving the same gap = 4.32 T
length sqrt(D/gap) = 1.225 nm
prefactor kT/(4 pi JS) = 0.04572
Isotropic periodic sample, n per site:
  L = 125 nm: n = 0.35556
  L = 250 nm: n = 0.41893
  L = 500 nm: n = 0.48231
  L = 1000 nm: n = 0.54568
  step per doubling, formula = 0.06338
  step per doubling, last sum = 0.06338
  loss n/S at L = 1.0 um: 36.4 %
  modes below kT: 4.75 % of all modes
  their share of n: 95.5 %
  size where linear n = S: 34 mm
3D, ratio of successive doubling steps = 0.507
Gapped lattice, n per site:
  gap = 0.5000 meV: n = 0.06701
  gap = 0.0500 meV: n = 0.16851
  gap = 0.0050 meV: n = 0.27358
  gap = 0.0005 meV: n = 0.37884
  step per decade, formula = 0.10527
  step per decade, last sum = 0.10527
Example with full gap:
  n, small-gap logarithm = 0.05657
  n, continuum formula = 0.06304
  n, with lattice correction = 0.06625
  n, full lattice sum = 0.06701
  magnetization per site S - n = 1.4330
  loss n/S = 4.47 %
  error ratio when T and gap are halved = 4.16
Neglected effects:
  exact/first-order interaction, S = 200: 0.9987
  exact/first-order interaction, S = 1.5: 0.800
  n with interactions = 0.07408
  gap with interactions = 0.4259 meV
  JS with interactions = 2.9837 meV
  self-consistent solution ends at 42.2 K
  linear theory reaches n = S at 163 K
  linear n at 300 K = 3.09
  dipolar reduction of gap = 0.0349 meV
  n with dipolar-reduced gap = 0.06999
  chance of more than 2S bosons on a site = 1.6e-05
all assertions hold
```
